# Stability, Number and Selection of Kirkendall Planes in a Diffusion Couple: test program

```python
"""Kirkendall planes in a planar diffusion couple: existence, stability, selection.

Result under test: markers move with v = u(lam)/sqrt(t), lam = x/sqrt(t).
Planes are roots of u = lam/2.  Near a plane the marker spacing varies as t**s,
s = du/dlam = (D_A**2/D) (dr/dN) (dN/dlam)**2, and the plane attracts if s < 1/2.
N: atomic fraction of B; D_A, D_B: intrinsic diffusivities; r = D_B/D_A;
D = (1-N) D_B + N D_A: interdiffusion coefficient; q = D dN/dlam.
Reduced units: the smallest D of the example is 1, and its anneal time is 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import odeint, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, root

STEP = 0.0025
GRID = np.arange(-12000, 12001) * STEP
MID = 12000


def similarity_profile(mutual, left, right):
    """Solve the similarity diffusion equation by shooting from lam = 0."""
    def rhs(y, lam):
        slope = y[1] / mutual(y[0])
        return [slope, -0.5 * lam * slope]

    def shoot(p, points):
        return odeint(rhs, [p[0], np.exp(p[1])], points,
                      rtol=1e-11, atol=1e-13, mxstep=20000)

    def mismatch(p):
        return np.array([shoot(p, [0, GRID[0]])[-1, 0] - left,
                         shoot(p, [0, GRID[-1]])[-1, 0] - right]) / (right - left)

    middle = 0.5 * (left + right)
    flux = (right - left) * np.sqrt(mutual(middle) / (4 * np.pi))
    fit = root(mismatch, [middle, np.log(flux)],
               options={"xtol": 1e-11, "eps": 1e-10})
    assert np.max(np.abs(mismatch(fit.x))) < 1e-7
    down = shoot(fit.x, GRID[MID::-1])[::-1]
    up = shoot(fit.x, GRID[MID:])
    both = np.vstack([down[:-1], up])
    return both[:, 0], both[:, 1]


def relative_velocity(N, r):
    """(D_B - D_A)/D."""
    return (r - 1) / ((1 - N) * r + N)


def velocity_curve(N, q, ratio):
    return CubicSpline(GRID, q * relative_velocity(N, ratio(N)))


def find_planes(u):
    g = u(GRID) - GRID / 2
    places = np.where(g[:-1] * g[1:] < 0)[0]
    return np.array([brentq(lambda y: float(u(y)) - y / 2, GRID[i], GRID[i + 1],
                            xtol=1e-13) for i in places])


def marker_position(u, start, time):
    """Position of a marker that was at start (not zero) when time was zero."""
    duration = np.log(time * (25 / abs(start))**2)
    run = solve_ivp(lambda s, y: u(y) - y / 2, (0, duration),
                    [25 * np.sign(start)], method="DOP853", rtol=1e-10, atol=1e-12)
    return run.y[0, -1] * np.sqrt(time)


def spacing_exponent(u, plane):
    """Follow two markers in real position and time from t = 1 to t = 3."""
    run = solve_ivp(lambda t, x: u(x / np.sqrt(t)) / np.sqrt(t), (1, 3),
                    [plane - 2e-5, plane + 2e-5], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    return np.log((run.y[1, -1] - run.y[0, -1]) / 4e-5) / np.log(3)


def ratio_term(N, q, mutual, ratio):
    D = mutual(N)
    r = ratio(N)
    D_A = D / ((1 - N) * r + N)
    dr = (ratio(N + 1e-6) - ratio(N - 1e-6)) / 2e-6
    return D_A**2 / D * dr * (q / D)**2


# Test 1: atoms hop between lattice cells; the cell walls are the markers.
walls0 = 0.3 * np.sinh(np.linspace(-1, 1, 401) * np.arcsinh(16 / 0.3))
cells = np.diff(walls0)
fraction = np.where(np.arange(400) < 200, 0.2, 0.8)
atoms = np.column_stack([(1 - fraction) * cells, fraction * cells]).ravel()


def lattice_rate(t, y):
    width = y[0::2] + y[1::2]
    gradient = np.diff(y[1::2] / width) / (0.5 * (width[1:] + width[:-1]))
    rate = np.zeros_like(y)
    for offset, flux in ((0, 1.0 * gradient), (1, -4.0 * gradient)):
        rate[offset:-2:2] -= flux
        rate[offset + 2::2] += flux
    return rate


run = solve_ivp(lattice_rate, (0, 1), atoms, method="LSODA", t_eval=[0.25, 1.0],
                lband=3, uband=3, rtol=1e-7, atol=1e-10)
assert run.success
walls = [-16 + np.concatenate([[0], np.cumsum(y[0::2] + y[1::2])]) for y in run.y.T]
N_c, q_c = similarity_profile(lambda N: 4 - 3 * N, 0.2, 0.8)
u_c = velocity_curve(N_c, q_c, lambda N: 4.0 + 0 * N)
planes_c = find_planes(u_c)
assert len(planes_c) == 1
assert abs(walls[1][200] - planes_c[0]) < 0.01
assert abs(walls[0][200] - planes_c[0] / 2) < 0.01
assert abs(walls[1][300] - marker_position(u_c, walls0[300], 1.0)) < 0.01
# With a constant diffusivity ratio, the marker spacing at the plane must stay
# constant once the composition there is steady.
lattice_spacing = [w[203] - w[197] for w in walls]
assert abs(u_c(planes_c[0], 1)) < 1e-4
assert abs(lattice_spacing[1] / lattice_spacing[0] - 1) < 0.02

# Worked example: composition-dependent couple.
LEFT, RIGHT, CENTRE = 0.45, 0.55, 0.50
D_WIDTH, R_WIDTH, R_FACTOR, R_CENTRE = 0.02, 0.004, 20.0, 1.5


def mutual(N):
    return 1 + ((N - CENTRE) / D_WIDTH)**2


def ratio(N):
    s = (N - CENTRE) / R_WIDTH
    return R_CENTRE * np.exp(np.log(R_FACTOR) * 2 * s / (1 + s * s))


def rising_ratio(N):
    return R_CENTRE * np.exp(np.log(R_FACTOR) * np.tanh((N - CENTRE) / R_WIDTH))


N, q = similarity_profile(mutual, LEFT, RIGHT)
u = velocity_curve(N, q, ratio)
planes = find_planes(u)
slopes = u(planes, 1)
assert len(planes) == 3
assert slopes[0] < 0 and slopes[1] > 0.5 and slopes[2] < 0

# Test 2: slope identity along the curve, and spacing exponents at the planes.
near = np.abs(GRID) < 3
identity = u(GRID) / mutual(N) * (u(GRID) - GRID / 2) + ratio_term(N, q, mutual, ratio)
assert np.max(np.abs(identity - u(GRID, 1))[near]) < 5e-3
u_rise = velocity_curve(N, q, rising_ratio)
planes_rise = find_planes(u_rise)
slopes_rise = u_rise(planes_rise, 1)
assert len(planes_rise) == 3
assert 0 < slopes_rise[0] < 0.5 and 0 < slopes_rise[2] < 0.5
u_fall = velocity_curve(N, q, lambda c: 1 / rising_ratio(c))
planes_fall = find_planes(u_fall)
assert len(planes_fall) == 1 and u_fall(planes_fall[0], 1) < 0
exponents = []
for curve, roots, law in ((u, planes, ratio), (u_rise, planes_rise, rising_ratio),
                          (u_fall, planes_fall, lambda c: 1 / rising_ratio(c))):
    for plane in roots:
        predicted = ratio_term(np.interp(plane, GRID, N), np.interp(plane, GRID, q),
                               mutual, law)
        found = spacing_exponent(curve, plane)
        exponents.append(found)
        assert abs(found - predicted) < 3e-3 * (1 + abs(predicted))

# Test 3: diffusion and markers in x and t, without the similarity variable.
x = 0.05 * np.sinh(np.linspace(-1, 1, 801) * np.arcsinh(20 / 0.05))
gap = np.diff(x)
volume = np.concatenate([[gap[0] / 2], (gap[1:] + gap[:-1]) / 2, [gap[-1] / 2]])
centres = (x[1:] + x[:-1]) / 2
c = np.where(np.arange(801) < 400, LEFT, RIGHT)
c[400] = (LEFT + RIGHT) / 2
starts = np.array([-0.2, -0.1, 0.1, 0.2])
markers = starts.copy()
field = np.zeros(800)
times = np.concatenate([[0], np.geomspace(1e-8, 1, 4000)])
for dt in np.diff(times):
    link = mutual((c[1:] + c[:-1]) / 2) / gap
    band = np.zeros((3, 801))
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1] = volume / dt
    band[1, :-1] += link
    band[1, 1:] += link
    c = solve_banded((1, 1), band, volume / dt * c)
    face = (c[1:] + c[:-1]) / 2
    new_field = mutual(face) * relative_velocity(face, ratio(face)) * np.diff(c) / gap
    old_speed = np.interp(markers, centres, field)
    new_speed = np.interp(markers + dt * old_speed, centres, new_field)
    markers = markers + dt * (old_speed + new_speed) / 2
    field = new_field
expected = np.array([marker_position(u, s, 1.0) for s in starts])
direct_error = np.max(np.abs(markers - expected))
assert direct_error < 0.005

# Test 4: with five roots, markers from off the contact miss the inner attractor.
def five_root_curve(y):
    return -2 * np.sin(3 * (y - 0.1)) * np.exp(-y**2 / 8)


five = find_planes(five_root_curve)
assert len(five) == 5
for sign, target in ((-1, five[0]), (1, five[-1])):
    assert abs(marker_position(five_root_curve, sign, 1e6) / 1e3 - target) < 1e-3

# Range of right-hand composition that gives three intersections.
def number_of_planes(right):
    return len(find_planes(velocity_curve(*similarity_profile(mutual, LEFT, right), ratio)))


limits = []
for outside in (0.53, 0.57):
    inside = RIGHT
    assert number_of_planes(outside) == 1
    for _ in range(10):
        trial = (inside + outside) / 2
        if number_of_planes(trial) == 3:
            inside = trial
        else:
            outside = trial
    limits.append((inside + outside) / 2)

# Physical scale and marker histories.
D_MIN, HOURS, TEMPERATURE = 1e-10, 100.0, 1300.0
scale = np.sqrt(D_MIN * HOURS * 3600) * 1e4
speed_unit = scale * 1000 / HOURS


def history(start_um, hours):
    return scale * marker_position(u, start_um / scale, hours / HOURS)


spacing = [history(2, h) - history(1, h) for h in (10, 100)]
assert spacing[1] < spacing[0]

# Neglected effect: vacancy sinks a finite distance apart.
def smoothed_curve(length):
    k = (length / STEP)**2
    band = np.full((3, len(GRID)), -k)
    band[1] = 1 + 2 * k
    return CubicSpline(GRID, solve_banded((1, 1), band, u(GRID)))


DISLOCATIONS = 1e8
sink_um = 1e4 / np.sqrt(DISLOCATIONS)
sink = sink_um / scale
planes_sink = find_planes(smoothed_curve(sink))
low, high = sink, 1.0
assert len(planes_sink) == 3 and len(find_planes(smoothed_curve(high))) == 1
for _ in range(25):
    trial = (low + high) / 2
    if len(find_planes(smoothed_curve(trial))) == 3:
        low = trial
    else:
        high = trial
split_hours = HOURS * (sink / low)**2

# Neglected effect: unequal partial atomic volumes (volume fraction replaces N).
VOLUME_RATIO = 1.1


def to_volume(a):
    return VOLUME_RATIO * a / (1 + (VOLUME_RATIO - 1) * a)


def to_atomic(f):
    return f / (VOLUME_RATIO - (VOLUME_RATIO - 1) * f)


N_v, q_v = similarity_profile(lambda f: mutual(to_atomic(f)),
                              to_volume(LEFT), to_volume(RIGHT))
planes_v = find_planes(velocity_curve(N_v, q_v, lambda f: ratio(to_atomic(f))))

ACTIVATION = 3.0
k_eV = constants.k / constants.e
length_change = np.exp(ACTIVATION / (2 * k_eV) * (1 / TEMPERATURE
                                                - 1 / (TEMPERATURE + 10))) - 1
HALF_THICKNESS = 1000.0
tail = (RIGHT - np.interp(HALF_THICKNESS / scale, GRID, N)) / (RIGHT - LEFT)

print(f"end compositions: {100*LEFT:.1f} and {100*RIGHT:.1f} at.% B")
print(f"smallest interdiffusion coefficient: {D_MIN:.1e} cm2/s")
print(f"interdiffusion coefficient at the ends: {D_MIN*mutual(LEFT):.3e} cm2/s")
print(f"D width {100*D_WIDTH:.1f} at.%, ratio width {100*R_WIDTH:.1f} at.%")
print(f"ratio at 50 at.% B: {R_CENTRE:.1f}; swing factor: {R_FACTOR:.0f}")
print(f"smallest, largest D_B/D_A: {ratio(CENTRE-R_WIDTH):.3f}, {ratio(CENTRE+R_WIDTH):.1f}")
print(f"temperature {TEMPERATURE:.0f} K, time {HOURS:.0f} h")
print(f"length sqrt(D_min t): {scale:.2f} um")
inner = [np.interp(LEFT + f * (RIGHT - LEFT), N, GRID) * scale for f in (0.1, 0.9)]
print(f"10 to 90 percent width of the profile: {inner[1]-inner[0]:.1f} um")
for name, p, s in zip(("left", "middle", "right"), planes, slopes):
    comp = np.interp(p, GRID, N)
    print(f"{name} plane: reduced lam {p:.5f}, position {p*scale:.3f} um")
    print(f"  composition {100*comp:.3f} at.% B, D_B/D_A {ratio(comp):.3f}")
    print(f"  speed {float(u(p))*speed_unit:.2f} nm/h, slope s {s:.4f}")
print(f"gap between outer planes: {(planes[2]-planes[0])*scale:.3f} um")
print("measured spacing exponents: " + ", ".join(f"{e:.4f}" for e in exponents[:3]))
print("rising-ratio plane positions (um): " + ", ".join(f"{p*scale:.3f}" for p in planes_rise))
print("rising-ratio slopes s: " + ", ".join(f"{s:.4f}" for s in slopes_rise))
print(f"falling ratio: {len(planes_fall)} plane, slope {float(u_fall(planes_fall[0],1)):.4f}")
for h in (1, 10, 100):
    print(f"markers from -1, +1 um after {h} h: {history(-1,h):.3f}, {history(1,h):.3f} um")
print(f"spacing of markers from +1, +2 um at 10, 100 h: {spacing[0]:.4f}, {spacing[1]:.4f} um")
print(f"right end range for three planes: {100*limits[0]:.2f} to {100*limits[1]:.2f} at.% B")
print(f"constant-ratio test, D_B/D_A = 4: plane lam {planes_c[0]:.4f}, lattice run {walls[1][200]:.4f}")
print(f"  lattice marker spacing, t=1 over t=0.25: {lattice_spacing[1]/lattice_spacing[0]:.4f}")
print(f"largest marker error, direct x-t run: {direct_error*scale:.3f} um")
print("five-root test curve, roots: " + ", ".join(f"{p:.3f}" for p in five))
print(f"dislocation density {DISLOCATIONS:.0e} cm-2, sink length {sink_um:.2f} um")
print(f"gap between outer intersections of the smoothed velocity curve (not between markers): {(planes_sink[-1]-planes_sink[0])*scale:.3f} um")
print(f"time before the smoothed curve has three intersections, composition profile held fixed: {split_hours:.3f} h")
print(f"partial volume ratio V_B/V_A: {VOLUME_RATIO:.1f}; planes then: {len(planes_v)}")
print("  positions (um): " + ", ".join(f"{p*scale:.3f}" for p in planes_v))
print(f"activation energy {ACTIVATION:.1f} eV; lengths change for +10 K: {100*length_change:.2f} %")
print(f"half thickness {HALF_THICKNESS:.0f} um; profile tail there: {tail:.1e} of the step")
print("checks complete")
```

Printed output:

```
end compositions: 45.0 and 55.0 at.% B
smallest interdiffusion coefficient: 1.0e-10 cm2/s
interdiffusion coefficient at the ends: 7.250e-10 cm2/s
D width 2.0 at.%, ratio width 0.4 at.%
ratio at 50 at.% B: 1.5; swing factor: 20
smallest, largest D_B/D_A: 0.075, 30.0
temperature 1300 K, time 100 h
length sqrt(D_min t): 60.00 um
10 to 90 percent width of the profile: 336.4 um
left plane: reduced lam -0.13943, position -8.366 um
  composition 49.438 at.% B, D_B/D_A 0.088
  speed -41.83 nm/h, slope s -0.0791
middle plane: reduced lam -0.00819, position -0.491 um
  composition 49.966 at.% B, D_B/D_A 0.906
  speed -2.46 nm/h, slope s 2.5086
right plane: reduced lam 0.15292, position 9.175 um
  composition 50.613 at.% B, D_B/D_A 23.277
  speed 45.88 nm/h, slope s -0.0452
gap between outer planes: 17.541 um
measured spacing exponents: -0.0791, 2.5086, -0.0452
rising-ratio plane positions (um): -8.015, -1.327, 9.164
rising-ratio slopes s: 0.1017, 1.1961, 0.0325
falling ratio: 1 plane, slope -1.2684
markers from -1, +1 um after 1 h: -1.465, 1.661 um
markers from -1, +1 um after 10 h: -3.145, 3.556 um
markers from -1, +1 um after 100 h: -8.775, 9.760 um
spacing of markers from +1, +2 um at 10, 100 h: 0.7559, 0.6655 um
right end range for three planes: 54.74 to 55.24 at.% B
constant-ratio test, D_B/D_A = 4: plane lam 0.6548, lattice run 0.6548
  lattice marker spacing, t=1 over t=0.25: 1.0011
largest marker error, direct x-t run: 0.001 um
five-root test curve, roots: -1.760, -1.049, 0.092, 1.282, 1.910
dislocation density 1e+08 cm-2, sink length 1.00 um
gap between outer intersections of the smoothed velocity curve (not between markers): 17.481 um
time before the smoothed curve has three intersections, composition profile held fixed: 4.313 h
partial volume ratio V_B/V_A: 1.1; planes then: 3
  positions (um): -7.970, 0.506, 9.603
activation energy 3.0 eV; lengths change for +10 K: 10.76 %
half thickness 1000 um; profile tail there: 1.9e-06 of the step
checks complete
```
